# Absolute Film Thickness from Energy-Loss Spectra by the Kramers-Kronig Sum Rule: test program

```python
# Result under test: absolute film thickness from a single-scattering loss spectrum,
#   t = 2 a0 m v^2 / (I0 (1 - 1/n^2)) * integral S(E) dE / (E ln(1 + (beta/thetaE)^2)),
# thetaE = E/(gamma m v^2). S: single-scattering counts per eV inside half-angle beta;
# I0: zero-loss counts; n: electronic refractive index at zero energy; a0: Bohr radius;
# m: electron rest mass; v: beam speed. Energies in eV, lengths in nm, angles in rad.
# k = E/(hbar v) is the longitudinal and q the transverse wave number of a loss.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid

HBARC = sc.hbar * sc.c / sc.e * 1e9
MC2 = sc.m_e * sc.c**2 / sc.e
A0 = sc.physical_constants["Bohr radius"][0] * 1e9
COULOMB = sc.alpha * HBARC              # e^2/(4 pi eps0) in eV nm

beam_energy, aperture, t_true, incident = 200e3, 5e-3, 80.0, 1e7
gamma = 1 + beam_energy / MC2
b2 = 1 - 1 / gamma**2                   # (v/c)^2
mv2 = MC2 * b2
k0 = gamma * MC2 * np.sqrt(b2) / HBARC
qmax = k0 * aperture
prefactor = 1 / (np.pi * A0 * mv2)

# oscillators: (strength energy, resonance energy, damping), all in eV
FILM = [(9.0, 12.0, 4.0), (20.0, 26.0, 20.0)]
PHONON = [(0.13, 0.10, 0.01)]
METAL = [(15.0, 0.0, 2.0)]


def permittivity(E, oscillators, recoil=0.0):
    value = 1.0 + 0j
    for strength, resonance, damping in oscillators:
        value = value + strength**2 / ((resonance + recoil)**2 - E**2 - 1j * damping * E)
    return value


def loss_function(E, oscillators, recoil=0.0):
    return (-1 / permittivity(E, oscillators, recoil)).imag


def theta_e(E):
    return E / (gamma * mv2)


def angular_log(E):
    return np.log1p((aperture / theta_e(E))**2)


def spectrum(energies, kernel, points=300):
    """Loss probability per eV: quadrature over ln(q/k), one energy at a time,
    with dense points near the light line, where guided light is narrow."""
    third = points // 3
    fixed = np.concatenate((np.linspace(np.log(1e-3), -0.6, third),
                            np.linspace(-0.6, 0.4, third)[1:]))
    unit = np.linspace(0, 1, third)[1:]
    result = np.empty(len(energies))
    for i, energy in enumerate(energies):
        k = energy / (HBARC * np.sqrt(b2))
        x = np.concatenate((fixed, 0.4 + (np.log(qmax / k) - 0.4) * unit))
        q = k * np.exp(x)
        result[i] = prefactor * trapezoid(2 * q**2 * kernel(q, k, energy), x)
    return result


def bulk_kernel(oscillators, thickness):
    return lambda q, k, E: thickness * loss_function(E, oscillators) / (q**2 + k**2)


def thickness_from(E, S, zero_loss, inverse_n2):
    integral = trapezoid(S / (E * angular_log(E)), E)
    return 2 * A0 * mv2 * integral / (zero_loss * (1 - inverse_n2))


def slab(q, k, eps, t, speed2):
    """Maxwell solution for a slab in vacuum; speed2=0 switches retardation off.
    Returns the loss kernel and the two amplitudes of the outgoing magnetic field."""
    hv = -1j * q / (k**2 + q**2 - k**2 * speed2)
    hm = -1j * q / (k**2 + q**2 - eps * k**2 * speed2)
    av = np.sqrt(q**2 - (1 + 1e-12j) * k**2 * speed2)
    am = np.sqrt(q**2 - eps * k**2 * speed2 + 0j)
    decay, phase = np.exp(-am * t), np.exp(1j * k * t)
    plus, minus = av + am / eps, av - am / eps
    r0 = 1j * k * (hm / eps - hv) - av * (hm - hv)
    r1 = phase * (1j * k * (hv - hm / eps) - av * (hm - hv))
    det = plus**2 - (decay * minus)**2
    B = (r0 * plus - decay * minus * r1) / det
    C = (r1 * plus - decay * minus * r0) / det
    back = hm - hv + B + C * decay
    front = phase * (hm - hv) + B * decay + C
    inside = t * (1 - 1j * q * hm) - 1j * q * (
        B * (1 - decay / phase) / (am + 1j * k) + C * (1 / phase - decay) / (am - 1j * k))
    outside = -1j * q * (back / (av - 1j * k) + front / phase / (av + 1j * k))
    return -(inside / eps + outside).imag / k**2, back, front


def slab_kernel(speed2):
    return lambda q, k, E: slab(q, k, permittivity(E, FILM), t_true, speed2)[0]


def split_quad(f, low=0.0):
    return (quad(f, low, 200, limit=300)[0] + quad(f, 200, np.inf, limit=300)[0])


# Kinematics: exact momentum change against the characteristic angle
def momentum(kinetic):
    return np.sqrt(kinetic * (kinetic + 2 * MC2))


exact_angle = 1 - momentum(beam_energy - 23.0) / momentum(beam_energy)
assert abs(exact_angle / theta_e(23.0) - 1) < 1e-3

# Prefactor: f-weighted dielectric scattering must equal Rutherford scattering
angle = 0.05
recoil_energy = (gamma * MC2 * np.sqrt(b2) * angle)**2 / (2 * MC2)
weighted = split_quad(lambda E: E * loss_function(E, FILM) / (angle**2 + theta_e(E)**2))
dielectric_rate = prefactor / np.pi * weighted / recoil_energy
electron_density = sum(o[0]**2 for o in FILM) * MC2 / (4 * np.pi * COULOMB * HBARC**2)
rutherford_rate = electron_density * (2 * COULOMB / (gamma * mv2 * angle**2))**2
assert abs(dielectric_rate / rutherford_rate - 1) < 0.01

# Sum rule at zero energy: insulator, metal, and insulator with phonons
n = np.sqrt(permittivity(0.0, FILM).real)
inv_n2 = 1 / n**2
kk_film = 2 / np.pi * split_quad(lambda E: loss_function(E, FILM) / E)
kk_metal = 2 / np.pi * split_quad(lambda E: loss_function(E, METAL) / E)
kk_electronic = 2 / np.pi * split_quad(lambda E: loss_function(E, FILM + PHONON) / E, 1.0)
eps_static = permittivity(0.0, FILM + PHONON).real
assert abs(kk_film - (1 - inv_n2)) < 1e-5
assert abs(kk_metal - 1) < 1e-5
assert abs(kk_electronic / (1 - inv_n2) - 1) < 0.015   # wing below 1 eV is left out
assert abs(kk_electronic / (1 - 1 / eps_static) - 1) > 0.2

# Forward spectrum by angular quadrature, then thickness by the derived formula
dE = 0.1
E = dE * np.arange(1, 4000)
s = spectrum(E, bulk_kernel(FILM, t_true))
closed_s = prefactor * t_true * loss_function(E, FILM) * angular_log(E)
assert np.max(np.abs(s / closed_s - 1)) < 2e-3
t_ideal = thickness_from(E, s, 1.0, inv_n2)
assert abs(t_ideal / t_true - 1) < 2e-3                # grid starts one step above zero
s_metal = spectrum(E, bulk_kernel(METAL, 50.0))
assert abs(thickness_from(E, s_metal, 1.0, 0.0) / 50.0 - 1) < 2e-3

# Plural scattering by explicit repeated convolution, removed by Fourier-log
single = np.concatenate(([0.0], s))
t_over_lambda = single.sum() * dE
zero_loss = incident * np.exp(-t_over_lambda)
term, plural = single.copy(), single.copy()
for order in range(2, 13):
    term = np.convolve(term, single)[:single.size] * dE / order
    plural = plural + term
measured = zero_loss * plural
ratio = np.fft.fft(measured, 4 * single.size) * dE / zero_loss
recovered = zero_loss * np.fft.ifft(np.log(1 + ratio)).real[:single.size] / dE
S = recovered[1:]
integral = trapezoid(S / (E * angular_log(E)), E)
t_found = thickness_from(E, S, zero_loss, inv_n2)
assert abs(t_found / t_true - 1) < 2e-3
t_raw = thickness_from(E, measured[1:], zero_loss, inv_n2)
t_wrong_scale = thickness_from(E, S, incident, inv_n2)

# Index sensitivity: finite difference against the derivative
step = 1e-4
slope = (thickness_from(E, S, zero_loss, 1 / (n + step)**2)
         - thickness_from(E, S, zero_loss, 1 / (n - step)**2)) / (2 * step * t_found)
slope_formula = -2 / (n * (n**2 - 1))
assert abs(slope / slope_formula - 1) < 1e-4
t_index = thickness_from(E, S, zero_loss, 1 / (n + 0.05)**2)
n_optical = np.sqrt(permittivity(2.1, FILM)).real
t_optical = thickness_from(E, S, zero_loss, 1 / n_optical**2)
t_static = thickness_from(E, S, zero_loss, 1 / eps_static)
window = (E >= 3 - dE / 2) & (E <= 100 + dE / 2)
t_window = thickness_from(E[window], S[window], zero_loss, inv_n2)

# Slab solver: independent surfaces without retardation
k_test, q_test = 0.17, 0.3
eps_test = permittivity(18.0, FILM)
excess = (slab(q_test, k_test, eps_test, 100.0, 0.0)[0]
          - 100.0 * (-1 / eps_test).imag / (q_test**2 + k_test**2))
surface = (2 * q_test / (q_test**2 + k_test**2)**2
           * ((eps_test - 1)**2 / (eps_test * (eps_test + 1))).imag)
assert abs(excess / surface - 1) < 1e-6
# Slab solver: work done on a lossless slab equals the radiated flux
q_rad = 0.4 * k_test
work, back, front = slab(q_rad, k_test, 1.8 + 1e-12j, 40.0, b2)
flux = np.sqrt(k_test**2 * b2 - q_rad**2) * (abs(back)**2 + abs(front)**2)
assert abs(k_test**2 * work / flux - 1) < 1e-5

# Apparent thickness with surfaces, with retardation, and with momentum dispersion
Es = np.geomspace(3, 200, 250)
t_ref = thickness_from(Es, spectrum(Es, bulk_kernel(FILM, t_true), 600), 1.0, inv_n2)
t_surface = thickness_from(Es, spectrum(Es, slab_kernel(0.0), 600), 1.0, inv_n2)
t_maxwell = thickness_from(Es, spectrum(Es, slab_kernel(b2), 600), 1.0, inv_n2)
t_maxwell_fine = thickness_from(Es, spectrum(Es, slab_kernel(b2), 1200), 1.0, inv_n2)
assert abs(t_maxwell - t_maxwell_fine) < 0.1


def dispersive_kernel(q, k, energy):
    recoil = HBARC**2 * (q**2 + k**2) / (2 * MC2)
    return t_true * loss_function(energy, FILM, recoil) / (q**2 + k**2)


t_dispersive = thickness_from(Es, spectrum(Es, dispersive_kernel, 600), 1.0, inv_n2)

print(f"beam energy {beam_energy/1e3:.0f} keV, aperture {aperture*1e3:.1f} mrad")
print(f"true thickness {t_true:.1f} nm, transmitted electrons {incident:.1e}")
for strength, resonance, damping in FILM:
    print(f"oscillator strength, resonance, damping: {strength}, {resonance}, {damping} eV")
print(f"gamma {gamma:.5f}, (v/c)^2 {b2:.5f}")
print(f"m v^2 {mv2:.1f} eV, Bohr radius {A0:.7f} nm")
print(f"2 a0 m v^2 = {2*A0*mv2:.2f} eV nm")
print(f"largest transverse wave number {qmax:.3f} 1/nm")
print(f"loss-function peak energy {E[np.argmax(loss_function(E, FILM))]:.1f} eV")
for energy in (10.0, 23.0, 50.0):
    j = int(round(energy / dE)) - 1
    print(f"E {energy:.0f} eV: thetaE {theta_e(energy)*1e3:.5f} mrad, log {angular_log(energy):.4f}")
    print(f"  Im(-1/eps) {loss_function(energy, FILM):.5f}, S {S[j]:.1f} counts/eV")
print(f"index n {n:.5f}, 1-1/n^2 {1-inv_n2:.6f}")
print(f"sum-rule quadrature: film {kk_film:.6f}, metal {kk_metal:.6f}")
print(f"with phonons, losses above 1 eV: {kk_electronic:.6f}")
print(f"static permittivity {eps_static:.4f}, 1-1/static {1-1/eps_static:.6f}")
print(f"f-weighted dielectric/Rutherford rate ratio {dielectric_rate/rutherford_rate:.5f}")
print(f"t/lambda {t_over_lambda:.4f}, mean free path {t_true/t_over_lambda:.2f} nm")
print(f"zero-loss area {zero_loss:.5e} counts")
print(f"weighted spectral integral {integral:.5e} counts/eV")
print(f"recovered thickness {t_found:.3f} nm = {t_found*10:.2f} angstrom")
print(f"plural scattering left in: {t_raw:.2f} nm")
print(f"total area used as I0 in the thickness formula only: {t_wrong_scale:.2f} nm")
print(f"relative slope dt/(t dn) {slope:.4f}; formula {slope_formula:.4f}")
print(f"index too high by 0.05: {t_index:.2f} nm")
print(f"index at 2.1 eV {n_optical:.5f}: {t_optical:.2f} nm")
print(f"static permittivity used for n^2: {t_static:.2f} nm")
print(f"window 3 to 100 eV only: {t_window:.2f} nm")
print(f"bulk reference, window 3 to 200 eV: {t_ref:.2f} nm")
print(f"same window, surfaces without retardation: {t_surface:.2f} nm")
print(f"same window, surfaces with retardation: {t_maxwell_fine:.2f} nm")
print(f"same window, bulk with momentum dispersion: {t_dispersive:.2f} nm")
print(f"n v/c {n*np.sqrt(b2):.4f} (Cherenkov threshold at 1)")
print("OK")
```

Printed output:

```
beam energy 200 keV, aperture 5.0 mrad
true thickness 80.0 nm, transmitted electrons 1.0e+07
oscillator strength, resonance, damping: 9.0, 12.0, 4.0 eV
oscillator strength, resonance, damping: 20.0, 26.0, 20.0 eV
gamma 1.39139, (v/c)^2 0.48346
m v^2 247048.7 eV, Bohr radius 0.0529177 nm
2 a0 m v^2 = 26146.51 eV nm
largest transverse wave number 12.527 1/nm
loss-function peak energy 31.4 eV
E 10 eV: thetaE 0.02909 mrad, log 10.2935
  Im(-1/eps) 0.13824, S 19827.9 counts/eV
E 23 eV: thetaE 0.06691 mrad, log 8.6278
  Im(-1/eps) 0.46247, S 55599.2 counts/eV
E 50 eV: thetaE 0.14546 mrad, log 7.0755
  Im(-1/eps) 0.14789, S 14580.1 counts/eV
index n 1.46772, 1-1/n^2 0.535794
sum-rule quadrature: film 0.535794, metal 1.000000
with phonons, losses above 1 eV: 0.531339
static permittivity 3.8442, 1-1/static 0.739869
f-weighted dielectric/Rutherford rate ratio 0.99899
t/lambda 0.3350, mean free path 238.81 nm
zero-loss area 7.15345e+06 counts
weighted spectral integral 1.17167e+04 counts/eV
recovered thickness 79.929 nm = 799.29 angstrom
plural scattering left in: 87.73 nm
total area used as I0 in the thickness formula only: 57.18 nm
relative slope dt/(t dn) -1.1806; formula -1.1806
index too high by 0.05: 75.68 nm
index at 2.1 eV 1.47379: 79.36 nm
static permittivity used for n^2: 57.88 nm
window 3 to 100 eV only: 77.65 nm
bulk reference, window 3 to 200 eV: 77.91 nm
same window, surfaces without retardation: 79.26 nm
same window, surfaces with retardation: 82.93 nm
same window, bulk with momentum dispersion: 75.62 nm
n v/c 1.0205 (Cherenkov threshold at 1)
OK
```
